# Band bending in a fully depleted spherical nanocrystal: test program

```python
"""Band bending of a fully depleted, uniformly doped sphere.

Result under test (Hartree atomic units):
    w(r) = E_C(r) - E_C(0) = 2 pi N r^2 / (3 kappa),   bending = w(R)
N: donor density, R: radius, kappa: static dielectric constant,
E_C: conduction-band edge (an electron energy, rising towards the surface).
The program works in eV and nm; coulomb = e^2/(4 pi eps0) in eV nm
and hbar2_m = hbar^2/m_e in eV nm^2 carry the conversion.
"""
import numpy as np
import sympy as sp
from scipy import constants as sc
from scipy.integrate import solve_ivp
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq
from scipy.special import expit

coulomb = sc.e / (4 * np.pi * sc.epsilon_0) * 1e9
hbar2_m = sc.hbar**2 / sc.m_e / sc.e * 1e18
hartree = sc.physical_constants["Hartree energy in eV"][0]
k_B = sc.k / sc.e

# Inputs: the particle, and rough typical zinc oxide parameters
R = 10.0                       # nm
N_cm3 = 1e19                   # donors per cm^3
N = N_cm3 * 1e-21              # donors per nm^3
kappa = 8.5
kappa_axes = (7.8, 7.8, 8.8)
mass = 0.28                    # electron masses
gap = 3.3                      # eV
T = 300.0                      # K
T_hot = 600.0                  # K


def bending_formula(radius, dielectric):
    return 2 * np.pi * coulomb * N * radius**2 / (3 * dielectric)


bending = bending_formula(R, kappa)
donors = 4 * np.pi * N * R**3 / 3
surface_slope = 2 * bending / R            # eV/nm
trap_density = N * R / 3                   # per nm^2


# Finite-volume Poisson solution, including the outside medium
def band_on_grid(kappa_out, trapped):
    n_in, n_all = 100, 400
    h = R / n_in
    face = h * (np.arange(n_all) + 0.5)
    kappa_face = np.where(face < R, kappa, kappa_out)
    g = kappa_face * face**2 / (coulomb * h)
    inner_volume = 4 * np.pi / 3 * np.minimum(face, R)**3
    charge = N * np.diff(inner_volume, prepend=0.0)
    charge[n_in] -= trapped
    matrix = np.diag(-g - np.concatenate(([0.0], g[:-1])))
    matrix += np.diag(g[:-1], 1) + np.diag(g[:-1], -1)
    w = np.linalg.solve(matrix, charge)
    return h, w[:n_in + 1] - w[0]


for kappa_out, trapped in ((1.0, donors), (2.0, 0.5 * donors), (20.0, 0.0)):
    h, w_grid = band_on_grid(kappa_out, trapped)
    r_grid = h * np.arange(len(w_grid))
    assert np.allclose(w_grid, bending_formula(r_grid, kappa), atol=1e-8)
    slope = (3 * w_grid[-1] - 4 * w_grid[-2] + w_grid[-3]) / (2 * h)
    assert abs(slope / surface_slope - 1) < 1e-6
half_radius_bending = w_grid[len(w_grid) // 2]
assert abs(trap_density * 4 * np.pi * R**2 / donors - 1) < 1e-12


# Surface average of 1/distance to a point source at radius s
nodes, weights = np.polynomial.legendre.leggauss(200)
t, wt = (nodes + 1) / 2, weights / 2       # cos(angle) = 1 - 2 t^2


def surface_average(s):
    return np.sum(wt * 2 * t / np.sqrt((R - s)**2 + 4 * R * s * t**2))


for s in (0.1 * R, 0.5 * R, 0.8 * R, R):
    assert abs(surface_average(s) * R - 1) < 1e-6
for s in (1.2 * R, 2.0 * R):               # outside source: centre value
    assert abs(surface_average(s) * s - 1) < 1e-6

# Random donor positions and Poisson-distributed donor number
rng = np.random.default_rng(7)
particles = 100000
counts = rng.poisson(donors, particles)
radii = R * (1 - rng.random(counts.sum()))**(1 / 3)
owner = np.repeat(np.arange(particles), counts)
sampled = np.bincount(owner, weights=coulomb / kappa * (1 / radii - 1 / R),
                      minlength=particles)
spread = bending * 2 / np.sqrt(donors)
assert abs(sampled.mean() / bending - 1) < 0.01
# 1/r has no fourth moment, so the sampled spread converges slowly
assert abs(sampled.std() / spread - 1) < 0.05


# Electrons from the parabolic band, from the sum over wave vectors
def electron_density(edge_above_fermi, kT):
    k_max = np.sqrt(2 * mass * 45 * kT / hbar2_m)
    k = np.linspace(0, k_max, 500)
    energy = hbar2_m * k**2 / (2 * mass) + edge_above_fermi
    return np.sum(k**2 * expit(-energy / kT)) * (k[1] - k[0]) / np.pi**2


def self_consistent(margin, temperature):
    """Return bending and band electrons left inside; margin = E_C(0) - E_F."""
    kT = k_B * temperature

    def rhs(r, y):
        n = electron_density(margin + y[0], kT)
        area = 4 * np.pi * r**2
        return [coulomb * y[1] / (kappa * r**2), area * (N - n), area * n]

    r0 = 1e-3
    n0 = electron_density(margin, kT)
    volume = 4 * np.pi * r0**3 / 3
    q0 = volume * (N - n0)
    start = [coulomb * q0 / (2 * kappa * r0), q0, volume * n0]
    sol = solve_ivp(rhs, (r0, R), start, rtol=1e-8, atol=1e-11)
    assert sol.success
    return sol.y[0, -1], sol.y[2, -1]


margins = (-0.03, 0.0, 0.1, 0.2)
runs = [self_consistent(u, T) for u in margins]
hot_bending, hot_electrons = self_consistent(0.1, T_hot)
assert abs(runs[-1][0] / bending - 1) < 1e-3
assert runs[0][0] < 0.95 * bending         # depletion fails here
assert all(a[0] < b[0] and a[1] > b[1] for a, b in zip(runs, runs[1:]))
assert hot_electrons > runs[2][1]
bulk_fermi = brentq(lambda e: electron_density(-e, k_B * T) - N, -0.5, 0.5)

# Lowest electron level in the curved band, by diagonalization
points = 2000
step = R / (points + 1)
r = step * np.arange(1, points + 1)
kinetic = hbar2_m / (2 * mass * step**2)
level = eigh_tridiagonal(2 * kinetic + bending * (r / R)**2,
                         -kinetic * np.ones(points - 1),
                         eigvals_only=True, select="i",
                         select_range=(0, 0))[0]
quantum = np.sqrt(2 * bending * hbar2_m / (mass * R**2))
assert abs(level / (1.5 * quantum) - 1) < 1e-4

# Anisotropic dielectric with an equipotential surface
x, y, z, a, dens = sp.symbols("x y z a dens", positive=True)
kaps = sp.symbols("k1:4", positive=True)
trial = a * (x**2 + y**2 + z**2)
lhs = sum(kap * sp.diff(trial, q, 2) for kap, q in zip(kaps, (x, y, z)))
coefficient = sp.solve(sp.Eq(lhs, 4 * sp.pi * dens), a)[0]
values = dict(zip(kaps, kappa_axes))
values[dens] = N
anisotropic = float(coefficient.subs(values)) * coulomb * R**2
assert abs(anisotropic / bending_formula(R, np.mean(kappa_axes)) - 1) < 1e-10
assert bending < gap

print(f"radius R: {R:.1f} nm")
print(f"donor density N: {N_cm3:.1e} cm^-3 = {N:.4f} nm^-3")
print(f"dielectric constant (rough): {kappa:.1f}")
print(f"electron mass (rough): {mass:.2f} m_e")
print(f"band gap (rough): {gap:.1f} eV")
print(f"temperature: {T:.0f} K, kT = {k_B * T:.4f} eV")
print(f"e^2/(4 pi eps0): {coulomb:.5f} eV nm")
print(f"donors in the particle: {donors:.2f}")
print(f"mean donor spacing N^(-1/3): {N**(-1/3):.2f} nm")
print(f"BENDING centre to surface: {bending:.4f} eV")
print(f"bending converted: {bending / hartree:.5f} hartree")
print(f"bending at half radius (grid): {half_radius_bending:.4f} eV")
print(f"bending at the surface (grid): {w_grid[-1]:.4f} eV")
print(f"surface field: {surface_slope * 10:.3f} MV/cm")
print(f"trapped electrons needed: {trap_density * 1e14:.3e} cm^-2")
print(f"bending / kT: {bending / (k_B * T):.2f}")
print(f"bending / gap: {bending / gap:.3f}")
print("Self-consistent runs, classical band electrons, margin = E_C(0) - E_F:")
for u, (b, n_left) in zip(margins, runs):
    print(f" margin {u:5.2f} eV: bending {b:.4f} eV, "
          f"electrons left {n_left:.3g}, E_C(R)-E_F {u + b:.4f} eV")
print(f"at {T_hot:.0f} K, margin 0.10 eV: bending {hot_bending:.4f} eV, "
      f"electrons left {hot_electrons:.3g}")
print(f"Fermi level above band edge, undepleted: {bulk_fermi:.4f} eV")
print(f"oscillator quantum: {quantum:.4f} eV")
print(f"lowest level above centre edge: {level:.4f} eV")
print(f"random-donor spread, formula: {spread:.4f} eV")
print(f"random-donor relative spread: {100 * spread / bending:.1f} %")
print(f"sampled mean and spread: {sampled.mean():.4f}, "
      f"{sampled.std():.4f} eV ({particles} particles)")
print(f"dielectric components (rough): {kappa_axes}")
print(f"mean of dielectric components: {np.mean(kappa_axes):.3f}")
print(f"bending with anisotropic dielectric: {anisotropic:.4f} eV")
print("done: every assertion held")
```

Printed output:

```
radius R: 10.0 nm
donor density N: 1.0e+19 cm^-3 = 0.0100 nm^-3
dielectric constant (rough): 8.5
electron mass (rough): 0.28 m_e
band gap (rough): 3.3 eV
temperature: 300 K, kT = 0.0259 eV
e^2/(4 pi eps0): 1.43996 eV nm
donors in the particle: 41.89
mean donor spacing N^(-1/3): 4.64 nm
BENDING centre to surface: 0.3548 eV
bending converted: 0.01304 hartree
bending at half radius (grid): 0.0887 eV
bending at the surface (grid): 0.3548 eV
surface field: 0.710 MV/cm
trapped electrons needed: 3.333e+12 cm^-2
bending / kT: 13.72
bending / gap: 0.108
Self-consistent runs, classical band electrons, margin = E_C(0) - E_F:
 margin -0.03 eV: bending 0.2708 eV, electrons left 2.56, E_C(R)-E_F 0.2408 eV
 margin  0.00 eV: bending 0.3321 eV, electrons left 0.496, E_C(R)-E_F 0.3321 eV
 margin  0.10 eV: bending 0.3543 eV, electrons left 0.00854, E_C(R)-E_F 0.4543 eV
 margin  0.20 eV: bending 0.3548 eV, electrons left 0.000178, E_C(R)-E_F 0.5548 eV
at 600 K, margin 0.10 eV: bending 0.3384 eV, electrons left 0.529
Fermi level above band edge, undepleted: 0.0493 eV
oscillator quantum: 0.0439 eV
lowest level above centre edge: 0.0659 eV
random-donor spread, formula: 0.1096 eV
random-donor relative spread: 30.9 %
sampled mean and spread: 0.3547, 0.1092 eV (100000 particles)
dielectric components (rough): (7.8, 7.8, 8.8)
mean of dielectric components: 8.133
bending with anisotropic dielectric: 0.3708 eV
done: every assertion held
```
